# Self-heating of thin-film transistors: spreading resistance and current feedback

## Dimensions and a rough estimate

Let a channel of length \(L\) (along the current) and width \(W\) dissipate a power \(P\) on a thick substrate of constant thermal conductivity \(k\). Steady heat conduction is linear, so the mean channel temperature rise \(\theta\) is proportional to \(P\). The combination \(P/(kW)\) is a temperature, and the one remaining dimensionless quantity is \(W/L\). Therefore

\[
\theta=RP,\qquad R=\frac{1}{kW}\,F(W/L).
\]

A rough \(F\) follows from the shape of the heat flow when \(W\gg L\). Between distances of about \(L/2\) and \(W/2\) the heat crosses half-cylinders of area \(\pi rW\), so \(P=-k\pi rW\,dT/dr\), and the temperature drop is \((P/\pi kW)\ln(W/L)\). Farther out it crosses hemispheres of area \(2\pi r^2\), so the rise at \(r=W/2\) is \(P/(2\pi kr)=P/(\pi kW)\). Adding the two parts gives

\[
R\approx\frac{\ln(W/L)+1}{\pi kW}.
\]

Suppose that the mobility is thermally activated with energy \(E\), and that the far side of the substrate is at \(T_0\). The relative change of mobility per kelvin is then \(a_0=E/(k_BT_0^2)\). Heating raises the current by a small fraction \(\delta\) when

\[
a_0RP_0\approx\delta ,
\]

where \(P_0=I_0V_D\) is the power computed with the isothermal current \(I_0\). I call a change of 10% appreciable; this is a convention.

The example uses round model parameters: \(L=10\) µm, \(W=100\) µm, \(k=1\) W/(m K), \(T_0=300\) K and \(E=50\) meV. The rough formula gives \(R\approx3.30/(\pi\times10^{-4})\approx1.05\times10^4\) K/W. With \(\epsilon=E/(k_BT_0)=1.934\), \(a_0=\epsilon/T_0=0.00645\) K\(^{-1}\), so the 10% criterion gives \(P_0\approx1.5\) mW.

## Spreading resistance of the rectangle

Take the top surface as adiabatic and the heat as uniform over the channel. A point source \(P\) on the surface of a half-space sends its heat through hemispheres, so \(P=-2\pi r^2k\,dT/dr\) and \(T-T_0=P/(2\pi kr)\). Averaging over source and receiver points gives

\[
R_\infty=\frac{1}{2\pi kL^2W^2}\iint\frac{dA\,dA'}{|\mathbf r-\mathbf r'|}.
\]

Two points on a segment of length \(L\) have separation \(x\) with weight \(2(L-x)\), counting both orders. The same holds for \(W\), so the double area integral is \(4J\), with

\[
J=\int_0^L\!\!\int_0^W\frac{(L-x)(W-y)}{\sqrt{x^2+y^2}}\,dy\,dx .
\]

Write \(D=\sqrt{L^2+W^2}\), \(A=\operatorname{asinh}(W/L)\) and \(B=\operatorname{asinh}(L/W)\), and expand the numerator as \(LW-Wx-Ly+xy\). The first integral is done over \(y\), then by parts over \(x\):

\[
\iint\frac1r=\int_0^L\operatorname{asinh}\frac Wx\,dx
=LA+\int_0^L\frac{W\,dx}{\sqrt{x^2+W^2}}=LA+WB .
\]

The others are

\[
\iint\frac xr=\int_0^W\!\left(\sqrt{L^2+y^2}-y\right)dy=\frac{WD+L^2A-W^2}{2},
\]

\[
\iint\frac yr=\frac{LD+W^2B-L^2}{2},\qquad
\iint\frac{xy}{r}=\frac{D^3-L^3-W^3}{3}.
\]

In \(J\), the terms linear in \(D\) combine to \(-(W^2+L^2)D/2=-D^3/2\). Hence

\[
J=\frac{L^2WA+LW^2B}{2}+\frac{L^3+W^3-D^3}{6}.
\]

Multiplication by \(4/(2\pi kL^2W^2)\) yields

\[
R_\infty=\frac1{\pi k}\left[\frac AW+\frac BL+
\frac{L^3+W^3-D^3}{3L^2W^2}\right].
\]

For \(W\gg L\), \(A\to\ln(2W/L)\) and \(B/L\to1/W\). Since \(D^3\approx W^3+\tfrac32L^2W\), the last term is \(-1/(2W)+L/(3W^2)\). Thus

\[
R_\infty\approx\frac{1}{\pi kW}\left[\ln\frac{2W}{L}+\frac12+\frac{L}{3W}\right].
\]

The constant beside \(\ln(W/L)\) is \(\ln2+\tfrac12=1.19\), where the rough argument gave 1.

### The cold back face

Let the substrate have thickness \(H\gg W\), with its back face at \(T_0\). The adiabatic top is respected by a field even in depth \(z\). Images at \(z=2nH\), with signs \((-1)^n\), provide this. They also cancel at \(z=H\), because images \(n\) and \(1-n\) are equally distant from that plane and have opposite signs. At the top surface the added rise per watt is

\[
\frac{1}{2\pi k}\,2\sum_{n=1}^{\infty}\frac{(-1)^n}{\sqrt{r^2+4n^2H^2}}
\approx\frac1{2\pi kH}\sum_{n=1}^{\infty}\frac{(-1)^n}{n}
=-\frac{\ln2}{2\pi kH}.
\]

So \(R=R_\infty-\ln2/(2\pi kH)\). For \(H=500\) µm this is \(11232-221=11011\) K/W. The gate insulator is assumed to have the substrate's conductivity and is counted as part of it.

An independent test solves the heat equation in lateral Fourier modes. A mode of wavenumber \(K\) has a surface temperature \(Z(K)\) per unit heat flux, and the uniform rectangle gives

\[
R=\int\frac{d^2K}{4\pi^2}
\left[\frac{\sin(K_xL/2)}{K_xL/2}\right]^2
\left[\frac{\sin(K_yW/2)}{K_yW/2}\right]^2Z(K).
\]

In each square, one factor comes from the uniform source and the other from averaging the temperature over the same rectangle. For a bare substrate, \(T-T_0\propto\sinh K(H-z)\) gives \(Z=\tanh(KH)/(kK)\). The result is 11012 K/W.

## Which temperature the current feels

The temperature varies over the channel, so the use of its area mean needs a reason. Let \(Q(V)\) be the mobile sheet charge (magnitude), independent of temperature, and define \(\psi=\int_0^VQ\,dV'\). Current conservation in the gradual-channel model is \(\nabla\cdot(\mu\nabla\psi)=0\), with \(\psi=0\) at the source, \(\psi=\psi_D\) at the drain end, and no current through the sides. Multiplying by \(\psi\) and integrating by parts gives

\[
I\psi_D=\int\mu|\nabla\psi|^2\,dA .
\]

Now let \(\mu=\mu_0+\delta\mu\) and \(\psi=\psi_0+\delta\psi\). The term \(2\mu_0\int\nabla\psi_0\cdot\nabla\delta\psi\,dA\) vanishes on integration by parts: \(\nabla^2\psi_0=0\), \(\delta\psi=0\) at both electrodes, and \(\psi_0\) has no normal gradient at the sides. Since \(|\nabla\psi_0|=\psi_D/L\),

\[
\delta I=\frac{\psi_D}{L^2}\int\delta\mu\,dA,\qquad
I_0=\frac{\mu_0W\psi_D}{L},\qquad
\frac{\delta I}{I_0}=\frac{1}{LW}\int\frac{\delta\mu}{\mu_0}\,dA .
\]

To first order the current therefore feels the area mean of the temperature, even though the electric field is larger near the drain. In a test with a temperature rising linearly toward the drain, the area mean reproduces the integrated channel current to 0.24%, whereas the power-weighted mean misses it by 2.1%.

## Where the heat enters

In saturation the dissipation shifts toward the drain. By reciprocity of heat conduction, the mean channel rise caused by heat at position \(x\) equals the temperature at \(x\) caused by uniform heating, per watt. Consider heat spread along a line across the width. For a separation \(s\ll W\) along the channel, averaging \(1/r\) over the width gives

\[
M(s)=\frac2{W^2}\int_0^W\frac{W-y}{\sqrt{s^2+y^2}}\,dy
\approx\frac2W\left[\ln\frac{2W}{s}-1\right].
\]

Because \(\int_0^b\ln(2W/s)\,ds=b[\ln(2W/b)+1]\), the average of \(M\) over a segment of length \(b\) starting at the line is \((2/W)\ln(2W/b)\). A line at the drain edge has \(b=L\); a central line has two segments with \(b=L/2\). After division by \(2\pi k\),

\[
R_{\rm edge}\approx\frac{\ln(2W/L)}{\pi kW},\qquad
R_{\rm centre}\approx\frac{\ln(2W/L)+\ln2}{\pi kW}.
\]

Quadrature at \(W/L=10\), with the back-face correction, gives 9472 and 11600 K/W. These are 14% below and 5% above the uniform-heat value. Heat location is thus a modest correction to the mean, although it can matter more for the local peak temperature.

For the saturated device, take \(Q=C(V_{ov}-V)\), where \(C\) is the gate capacitance per area and \(V_{ov}\) the overdrive. Heat \(I\,dV\) is uniform in channel potential from 0 to \(V_{ov}\), and the excess \(I(V_D-V_{ov})\) is placed at the drain edge. Integrating the current equation gives the positions \(x/L=1-(1-V/V_{ov})^2\). If \(R_{\rm ch}\) is the resistance for the first part,

\[
R_{\rm sat}=\frac{V_{ov}R_{\rm ch}+(V_D-V_{ov})R_{\rm edge}}{V_D}.
\]

At \(V_{ov}=10\) V and \(V_D=20\) V it is 10102 K/W, 8% below the uniform-heat value.

## Heat spreading by the gate

A metal gate can matter more. Represent it by a sheet of thermal conductance \(G\) at depth \(t_i\). Below and including the sheet, a mode has temperature per flux

\[
Z_b=\frac1{kK\coth[K(H-t_i)]+GK^2}.
\]

Let \(T_b\) be the sheet's temperature rise and \(q_b=T_b/Z_b\) the flux entering it. At height \(h\) above the sheet, the rise is \(T_b\cosh Kh+(q_b/kK)\sinh Kh\), and the downward flux is \(k\) times its derivative. Their ratio at \(h=t_i\) is

\[
Z=\frac{Z_b+\tanh(Kt_i)/(kK)}{1+Z_b\,kK\tanh(Kt_i)} .
\]

For \(G=10^{-5}\) W/K and \(t_i=200\) nm, \(R\) falls to 7269 K/W, a reduction of 34%. The sheet term \(GK^2\) equals the thick-substrate term \(kK\) at \(K=k/G\), so the sheet's spreading length is \(G/k=10\) µm, equal to the channel length here.

This sheet is laterally unbounded. A finite gate with the same \(G\) lies between the sheet and no gate. To see this, let \(u\) be a trial temperature rise vanishing at the back face, and let \(q\) be the heat input per area. The actual rise maximizes

\[
2\int qu\,dA-\int k|\nabla u|^2d^3r-\int G|\nabla_\parallel u|^2dA ,
\]

and the maximum is \(\int q\theta(\mathbf r)\,dA=P^2R\) for uniform heating. Extending the metal subtracts a non-negative term for every trial function, so it cannot raise \(R\). Source and drain metal, omitted here, can lower it further.

## Feedback and the threshold

With a temperature-independent threshold voltage and negligible contact resistance, set \(t=\theta/T_0\). The activated mobility gives

\[
\frac{I}{I_0}=\exp\left[\frac{E}{k_BT_0}-\frac{E}{k_B(T_0+\theta)}\right]
=\exp\left[\frac{\epsilon t}{1+t}\right],\qquad \theta=RV_DI .
\]

Require \(I/I_0=1+\delta\) and put \(\ell=\ln(1+\delta)\). Then \(\ell(1+t)=\epsilon t\), so \(t=\ell/(\epsilon-\ell)\). Since the actual power is \((1+\delta)P_0\),

\[
P_0^*=\frac{T_0}{R}\,\frac{\ell}{(1+\delta)(\epsilon-\ell)},\qquad \ell<\epsilon .
\]

For small \(\delta\), \(\ell\approx\delta\), which recovers \(a_0RP_0\approx\delta\).

For \(\delta=0.10\), \(\ell=0.0953\) and \(t=0.0953/1.8388=0.0518\). The required rise is 15.6 K, the actual power 1.41 mW, and the isothermal power 1.28 mW.

The mobility is 10 cm²/(V s) at \(T_0\) and \(C=2\times10^{-4}\) F/m². In saturation

\[
I_0=\frac{W}{2L}\mu_0CV_{ov}^2
=5\times10^{-3}\times2\times10^{-4}\times100\ {\rm A}=100\ \mu{\rm A}.
\]

The threshold is therefore at \(V_D=12.8\) V. At the onset of saturation, \(V_D=10\) V, \(P_0\) is 1.0 mW and still below it.

At 20 V, \(P_0=2.0\) mW would give a 22.0 K rise without feedback. The self-consistent rise is 25.6 K and the current increases by 16.5%. The small parameter \(\lambda=a_0RP_0=0.142\) underestimates this. Substituting \(t=\lambda(I/I_0)/\epsilon\) and expanding to second order gives

\[
\frac I{I_0}\approx1+\lambda+\left(\frac32-\frac1\epsilon\right)\lambda^2
\approx1.162 ,
\]

which accounts for most of the difference.

## Output slope and thermal runaway

In ideal saturation \(I_0\) is independent of \(V_D\), so in this model a finite slope comes from heating alone. In a real transistor the channel also shortens as \(V_D\) rises beyond saturation, which adds to the slope, so a measured slope is not by itself proof of heating. With \(a=E/[k_B(T_0+\theta)^2]\) and fixed \(R\), differentiating \(\ln I\) gives

\[
\frac1I\frac{dI}{dV_D}=aR\left(I+V_D\frac{dI}{dV_D}\right)
\quad\Longrightarrow\quad
\frac{dI}{dV_D}=\frac{aRI^2}{1-aRP}.
\]

At 20 V the loop gain \(aRP\) is 0.14 and the slope is 0.95 µS. If the additional heat enters at the drain edge, \(R\) in the numerator becomes \(R_{\rm edge}\) and \(aRP\) becomes \(a\theta\). Using the saturated-heat rise of 23.2 K and current of 115 µA, the slope is about 0.80 µS.

The steady states obey \(RP_0/T_0=t\exp[-\epsilon t/(1+t)]\). The logarithmic derivative of the right side with respect to \(\ln t\) is \(1-\epsilon t/(1+t)^2\). Since \((1+t)^2-4t=(1-t)^2\ge0\), the subtracted term is at most \(\epsilon/4\). For \(\epsilon<4\) the rise is a single-valued function of power, so this model has no runaway fold. For \(\epsilon>4\) folds appear; root counts give one state at \(\epsilon=3.9\) and up to three at 4.5. Just above \(\epsilon=4\) the folds lie near \(t=1\), a rise comparable with \(T_0\), where constant \(k\) and a single activation energy are doubtful.

## Comparison of the estimates

The rough threshold of 1.5 mW is 15% above the derived 1.28 mW. About 5% comes from its smaller \(R\). The rest comes from neglecting the factor \(1+\delta\), by which the hotter device dissipates more than \(P_0\); the errors of the other two approximations, \(\ell\approx\delta\) and \(\epsilon-\ell\approx\epsilon\), nearly cancel here.

The thermal geometry has a larger effect. Since \(P_0^*\propto1/R\), the unbounded gate sheet moves the 10% threshold from 12.8 to 19.4 V. A finite gate of the same \(G\), under uniform heating, lies between these values.

For saturated heat without gate metal, holding \(R_{\rm sat}\) at its 20 V value gives 14.0 V. The distribution itself changes with voltage, however. From the 20 V values, \(R_{\rm ch}=2\times10102-9472=10732\) K/W. The threshold requires \(V_DR_{\rm sat}=12.84\times11011=1.414\times10^5\) V K/W, so

\[
V_D=10+\frac{1.414\times10^5-1.073\times10^5}{9472}\approx13.6\ {\rm V}.
\]

At fixed power per width, the rise grows less than in proportion to the width. At 20 W/m, the rise without feedback is 12.9, 22.0 and 25.9 K for widths of 20, 100 and 200 µm. Doubling the width from 100 to 200 µm adds \((20/\pi)\ln2=4.4\) K through the logarithm; the back-face correction removes 0.4 K and the \(L/(3W)\) term 0.1 K, leaving the computed 3.9 K. Narrowing a device at fixed power per width thus cools it, but less than in proportion: from 200 to 20 µm the width falls tenfold and the rise by about half.

The criterion changes if the threshold voltage \(V_T\) depends on temperature. For a uniform rise in saturation, \(I\propto\mu(V_G-V_T)^2\), with \(V_G\) the gate voltage, so \(a_0\) is replaced by \(a_0-(2/V_{ov})\,dV_T/dT\). A falling \(V_T\) lowers the power needed for an appreciable change. With nonuniform heating, \(Q\) then depends on position through temperature, and the area-mean result above no longer applies as derived. The numerical output lists the model parameters and the main results.

## Calculated quantities

```
Channel L, W; substrate H: 10, 100; 500 um
Substrate conductivity: 1.0 W/(m K)
Back-face temperature: 300 K
Insulator thickness: 200 nm
Gate sheet thermal conductance: 1.0e-05 W/K
Mobility at T0: 10.0 cm^2/(V s)
Gate capacitance: 2.0e-04 F/m^2
Overdrive, drain voltage: 10.0, 20.0 V
Activation energy: 50.0 meV; eps = 1.9341
Half-space R, closed form: 11232.0 K/W
Half-space R, Fourier: 11232.0 K/W
Half-space R, logarithmic limit: 11127.3 K/W
Back-face correction: -220.6 K/W
Substrate R, formula: 11011.4 K/W
Substrate R, Fourier: 11011.6 K/W
R, all heat at drain edge: 9471.6 K/W
R, all heat on centre line: 11600.3 K/W
R, saturated heat distribution: 10102.1 K/W
R, uniform heat with gate sheet: 7269.2 K/W
Current error using area-mean T: 0.24 %
Current error using power-weighted T: 2.07 %
Isothermal current: 100.00 uA
Isothermal power: 2.000 mW
Rise without feedback: 22.02 K
Small-signal parameter E R P0/(kB T0^2): 0.1420
With feedback, uniform heat: rise 25.65 K, I/I0 1.1645
With feedback, saturated heat: rise 23.22 K, I/I0 1.1490
With feedback, gate sheet: rise 16.04 K, I/I0 1.1031
Hot current, uniform heat: 116.45 uA
Hot power, uniform heat: 2.329 mW
Chosen current enhancement: 10 %
Rise at this enhancement: 15.55 K
Isothermal power at threshold: 1.284 mW
Actual power at threshold: 1.412 mW
Drain voltage at threshold: 12.84 V
Threshold drain voltage, saturated heat: 13.99 V
Threshold drain voltage, gate sheet: 19.45 V
Loop gain at operating point: 0.1403
Thermal output conductance: 0.950 uS
Most steady states, eps=3.9: 1; eps=4.5: 3
Fixed isothermal power per width: 20.0 W/m
No-feedback rise at W = 20 um: 12.92 K
No-feedback rise at W = 100 um: 22.02 K
No-feedback rise at W = 200 um: 25.89 K
```
